\section*{Adding the Resistances of Two Scatterers in a Single Quantum Channel}

\section*{Question}

I am modelling a conducting filament in a resistive memory cell as one spin-degenerate electron channel between two metal electrodes. The filament can contain two defects. With only the first defect present, the two-terminal resistance is $25.8\,\mathrm{k\Omega}$; with only the second it is $32.3\,\mathrm{k\Omega}$. These values correspond to transmission probabilities $0.50$ and $0.40$.

With both defects present, I would add the resistances and predict $58.1\,\mathrm{k\Omega}$. Is that right if the electrons lose phase memory between the defects? Where does the contact resistance enter, and what changes if phase memory survives?

\section*{Answer}

The answer depends on what happens between the defects. Losing phase and losing direction of motion are different processes, and they give different series laws. I first take the case in which phase is lost but a right-moving electron remains right-moving until it meets a defect.

\subsection*{What each separate measurement contains}

Let scatterer $i$ transmit with probability $T_i$ and reflect with probability $R_i=1-T_i$. Scattering is elastic, electrons do not interact, and the electrodes absorb every electron that reaches them. I write $\mathcal R$ for resistance, to distinguish it from reflection.

In an energy interval $dE$, the right-moving states per unit length, including spin, number $2\,dk/2\pi$. Their speed is $v=\hbar^{-1}dE/dk$, so the incident particle rate per unit occupation is
\begin{equation}
v\,\frac{2\,dk}{2\pi}=\frac{2}{h}\,dE .
\end{equation}
The speed cancels. Let the left electrode have the higher electron chemical potential, by $eV$, with $e>0$. At small voltage, and with $T$ constant over the relevant energies, the current magnitude is
\begin{equation}
I=e\,\frac{2}{h}\,T\,eV,\qquad
\mathcal R=\frac{V}{I}=\frac{\mathcal R_c}{T},\qquad
\mathcal R_c=\frac{h}{2e^2}=12.906\,\mathrm{k\Omega}.
\end{equation}
A transparent channel, $T=1$, still has resistance $\mathcal R_c$. For one scatterer,
\begin{equation}
\frac{1}{T_i}=\frac{T_i+R_i}{T_i}=1+\frac{R_i}{T_i}.
\end{equation}
The $1$ belongs to the connection between the channel and its two electrodes; the ratio $R_i/T_i$ belongs to the scatterer. Each of your separate measurements contains the $1$.

\subsection*{Two scatterers without phase memory}

Without phase memory, we add probabilities. An electron can cross both defects directly, or first make $n$ round trips between them. Each round trip contributes a factor $R_2R_1$, hence
\begin{equation}
T_{\rm inc}=T_1T_2\sum_{n=0}^{\infty}(R_1R_2)^n
=\frac{T_1T_2}{1-R_1R_2}.
\label{eq:inc}
\end{equation}
The geometric series converges when at least one defect transmits. Now
\begin{equation}
1-R_1R_2=1-(1-T_1)(1-T_2)=T_1+T_2-T_1T_2 ,
\end{equation}
and division by $T_1T_2$ gives
\begin{equation}
\frac1{T_{\rm inc}}=\frac1{T_1}+\frac1{T_2}-1 .
\end{equation}
Subtracting $1$ from both sides gives the additive quantity:
\begin{equation}
\frac{1-T_{\rm inc}}{T_{\rm inc}}
=\frac{R_1}{T_1}+\frac{R_2}{T_2}.
\end{equation}
The resistance is therefore
\begin{equation}
\mathcal R_{\rm inc}
=\mathcal R_c\left(1+\frac{R_1}{T_1}+\frac{R_2}{T_2}\right)
=\mathcal R_1+\mathcal R_2-\mathcal R_c ,
\label{eq:main}
\end{equation}
where $\mathcal R_i=\mathcal R_c/T_i$ is the separately measured value. For your defects the ratios are $0.50/0.50=1$ and $0.60/0.40=1.5$, so
\begin{equation}
\mathcal R_{\rm inc}=12.906\,(1+1+1.5)\,\mathrm{k\Omega}=45.2\,\mathrm{k\Omega}.
\end{equation}
Your sum is too large by one contact resistance. Relative to the correct value, the excess is $\mathcal R_c/\mathcal R_{\rm inc}=T_{\rm inc}=28.6\%$. It becomes small when the total transmission is small, and reaches $100\%$ when both scatterers are transparent.

A third scatterer can be joined to the first two by treating that pair as one object with ratio $(1-T_{\rm inc})/T_{\rm inc}$. Repeating this step gives $1/T=1+\sum_iR_i/T_i$ for any chain in which phase is lost but direction of motion is kept in every gap.

\subsection*{Where the voltage drops}

Let $f_+$ and $f_-$ be the occupations of right- and left-movers, scaled so that the left electrode emits occupation $1$ and the right electrode $0$. Steady current requires $j=f_+-f_-$ to be the same in every segment. With primes for the segment to the right of scatterer $i$,
\begin{equation}
f_+'=T_if_++R_if_-' .
\end{equation}
Subtract $f_-'$ and use $R_i-1=-T_i$:
\begin{equation}
j=f_+'-f_-'=T_i(f_+-f_-')
\quad\Rightarrow\quad f_+-f_-'=\frac{j}{T_i}.
\end{equation}
The mean occupations are $\bar f=f_+-j/2$ on the left and $\bar f'=f_-'+j/2$ on the right. Their difference is
\begin{equation}
\bar f-\bar f'=\frac{j}{T_i}-j=j\,\frac{R_i}{T_i}.
\end{equation}
At the left end, $f_+=1$ and $\bar f=1-j/2$, so the drop from the electrode is $j/2$. At the right end, $f_-=0$ and $\bar f=j/2$, which gives another $j/2$. The two ends together supply one contact term.

Here $j=T_{\rm inc}=0.286$, and the middle occupations are $f_+=0.714$ and $f_-=0.429$. At a total voltage of $0.10\,\mathrm V$, the ends together take $28.6\,\mathrm{mV}$, the first defect $28.6\,\mathrm{mV}$ and the second $42.9\,\mathrm{mV}$. These are drops in mean occupation expressed as voltages; finding the electrostatic potential would require a separate calculation of the charge.

\subsection*{When your simple sum is right}

Suppose a region between the defects absorbs a fraction $\varepsilon$ of the electrons arriving from either side and re-emits them equally in both directions, with no net current drawn. Let $a$ be the occupation arriving from its left, $b$ that arriving from its right, and $p$ the occupation it emits. Zero net current requires
\begin{equation}
\varepsilon(a+b)=2\varepsilon p,\qquad p=\frac{a+b}{2}.
\end{equation}
The right-moving output is then
\begin{equation}
(1-\varepsilon)a+\varepsilon p
=\left(1-\frac{\varepsilon}{2}\right)a+\frac{\varepsilon}{2}\,b .
\end{equation}
If the electrons that pass unabsorbed have also lost phase memory, the region thus acts as a scatterer with reflection probability $\varepsilon/2$; if they stay coherent, the result for $\varepsilon<1$ still depends on phase. It adds
\begin{equation}
\frac{\varepsilon/2}{1-\varepsilon/2}=\frac{\varepsilon}{2-\varepsilon}
\end{equation}
to the sum of ratios. For complete absorption, $\varepsilon=1$, this is $1$, and
\begin{equation}
\frac1T=1+\frac{R_1}{T_1}+\frac{R_2}{T_2}+1=\frac1{T_1}+\frac1{T_2}.
\end{equation}
The middle region now acts as an electrode, and each defect has its own pair of contacts. The result is your $58.1\,\mathrm{k\Omega}$ only if $0.50$ and $0.40$ are the transmissions of the defects themselves, that is, if this region was absent when each defect was measured alone. If it adds a ratio $s$ and was present in those measurements, then $\mathcal R_i=\mathcal R_c(1+R_i/T_i+s)$, and the total $\mathcal R_c(1+R_1/T_1+R_2/T_2+s)$ equals $\mathcal R_1+\mathcal R_2-\mathcal R_c(1+s)$. For $s=1$ your measured values then give $32.3\,\mathrm{k\Omega}$, but this is a limiting case: $\mathcal R_1=2\mathcal R_c$ forces $R_1/T_1=0$, so the first defect would not reflect at all.

This is not an upper limit. Let a long region reverse an electron's direction with probability $dx/\lambda$ in length $dx$. Divide its length $L$ into $N$ slices, each with reflection probability $q=L/(N\lambda)$. Without phase memory they add
\begin{equation}
N\frac{q}{1-q}=\frac{L/\lambda}{1-L/(N\lambda)}
\longrightarrow \frac{L}{\lambda}\qquad(N\to\infty),
\label{eq:distributed}
\end{equation}
which can exceed $1$.

\subsection*{If phase memory survives}

For coherent electrons, amplitudes add before squaring. Let $t_i$ be the transmission amplitudes, $r_1'$ the reflection amplitude of the first defect seen from the middle, and $r_2$ that of the second. For wave number $k$ and separation $L$,
\begin{equation}
t=t_1t_2e^{ikL}\sum_{n=0}^{\infty}\left(r_1'r_2e^{2ikL}\right)^n
=\frac{t_1t_2e^{ikL}}{1-r_1'r_2e^{2ikL}} .
\end{equation}
Write $r_1'r_2e^{2ikL}=\rho e^{i\theta}$, where $\rho=\sqrt{R_1R_2}$ and $\theta$ includes both reflection phases. Since $|1-\rho e^{i\theta}|^2=1+\rho^2-2\rho\cos\theta$,
\begin{equation}
T(\theta)=\frac{T_1T_2}{1+R_1R_2-2\rho\cos\theta}.
\label{eq:coherent}
\end{equation}
In your example $T$ runs from $0.083$ to $0.978$, so the resistance runs from $155$ down to $13.2\,\mathrm{k\Omega}$. At the favourable phase, these two defects resist less than either one alone. This requires the smaller transmission to exceed $(1-\rho)^2$ and fails for very unequal defects: $0.9$ and $0.1$ give at most $0.18$. The separate resistances do not determine the result; the phase is also needed.

To average over phase, set $z=\rho e^{i\theta}$ and use
\begin{equation}
1+2\sum_{n=1}^{\infty}\rho^n\cos n\theta
=\operatorname{Re}\frac{1+z}{1-z}
=\frac{1-\rho^2}{1+\rho^2-2\rho\cos\theta}.
\end{equation}
With Eq.~(\ref{eq:inc}), this gives
\begin{equation}
T(\theta)=T_{\rm inc}\left(1+2\sum_{n=1}^{\infty}\rho^n\cos n\theta\right).
\label{eq:harmonics}
\end{equation}
Over a uniform phase distribution every cosine averages to zero, so $\langle T\rangle=T_{\rm inc}$. Averaging resistance is different:
\begin{equation}
\left\langle\frac1T\right\rangle
=\frac{1+R_1R_2}{T_1T_2}
=\frac{1+0.30}{0.20}=6.5 ,
\end{equation}
or $83.9\,\mathrm{k\Omega}$. If coherent devices have phases spread uniformly over a full cycle, their mean conductance obeys the incoherent law; their mean resistance does not. This value and the range above refer to a single energy, that is, to low temperature and small voltage. For the oxide parameters used below, the mean is $83\,\mathrm{k\Omega}$ at $10\,\mathrm K$ and $56\,\mathrm{k\Omega}$ at $77\,\mathrm K$; at $4\,\mathrm K$ it is $81\,\mathrm{k\Omega}$ at $10\,\mathrm{mV}$ and $46.5\,\mathrm{k\Omega}$ at $0.10\,\mathrm V$. With $T_1$ and $T_2$ held constant, thermal averaging at $300\,\mathrm K$ brings the mean resistance down to $45.2\,\mathrm{k\Omega}$ for the oxide parameters used below and to $64\,\mathrm{k\Omega}$ for the silver ones.

Phase averaging also fails to replace phase loss in a longer chain. With three scatterers, average first over the phase in the second gap. The pair law gives
\begin{equation}
F(T_{12})=\frac{T_{12}}{1+cT_{12}},\qquad c=\frac{R_3}{T_3},\qquad
F''=-\frac{2c}{(1+cT_{12})^3}<0 .
\end{equation}
Here $T_{12}$ still depends on the first phase. Because $F$ is concave, $\langle F(T_{12})\rangle<F(\langle T_{12}\rangle)$ whenever $T_{12}$ varies and $R_3>0$. The right side is the incoherent result. Adding a third defect with $T_3=0.50$ and averaging numerically over a grid of both phases gives $0.195$, against an incoherent $0.222$. Some different paths cross each gap equally often, so they carry the same propagation phases and their interference survives the average.

\subsection*{Can temperature hide the phase?}

For two defects it can. At temperature $\Theta$, conductance averages $T(E)$ with the weight $-\partial f/\partial E$, where $f$ is the Fermi function. Near the Fermi energy $E_F$, take the scattering probabilities as constant and the phase as linear:
\begin{equation}
\theta(E)=\theta_0+a u,\qquad
u=\frac{E-E_F}{k_B\Theta},\qquad
a=\frac{2Lk_B\Theta}{\hbar v}.
\end{equation}
We need
\begin{equation}
J=\int_{-\infty}^{\infty}\frac{e^{iau}e^u}{(1+e^u)^2}\,du .
\end{equation}
Raising the integration line by $2\pi i$ multiplies the integrand by $e^{-2\pi a}$. Between the lines there is one pole, at $u=i\pi$. With $u=i\pi+w$, the factor multiplying $e^{iau}$ is $-1/[4\sinh^2(w/2)]=-1/w^2+\cdots$, while $e^{iau}=e^{-\pi a}(1+iaw+\cdots)$. The residue is $-iae^{-\pi a}$, so
\begin{equation}
J(1-e^{-2\pi a})=2\pi a e^{-\pi a},\qquad
J=\frac{x}{\sinh x},\qquad
x=\pi a=\frac{2\pi Lk_B\Theta}{\hbar v}.
\end{equation}
This factor multiplies the first harmonic in Eq.~(\ref{eq:harmonics}); for harmonic $n$, replace $x$ by $nx$. Large $x$ makes a measurement of two coherent defects nearly independent of phase.

\subsection*{Numbers for an oxide filament}

Take a separation of $8\,\mathrm{nm}$, the free-electron mass, $E_F=0.20\,\mathrm{eV}$ above the subband bottom, and $300\,\mathrm K$. Then $v=2.65\times10^5\,\mathrm{m/s}$ and $x=7.44$, giving $x/\sinh x=0.0087$. The remaining first harmonic is $2\rho(0.0087)\approx1\%$ of the incoherent conductance; the curvature of $k(E)$ raises the damping factor to about $0.010$.

A fuller calculation must let the defects depend on energy. Model each as a potential $\alpha\delta(x)$. Continuity gives $1+r=t$, and the jump in slope gives
\begin{equation}
ikt-ik(1-r)=\frac{2m\alpha}{\hbar^2}t .
\end{equation}
Substituting $r=t-1$ and defining $\gamma=m\alpha/(\hbar^2k)$ gives $2ik(t-1)=2k\gamma t$, hence $t=1/(1+i\gamma)$ and $R/T=\gamma^2\propto1/E$. Your transmissions at $E_F$ fix only the magnitudes of the two strengths; I took both defects repulsive and integrated the coherent $T(E)$ numerically over the thermal weight. The resistance is $45.5\,\mathrm{k\Omega}$. The fair comparison is the incoherent law for the same energy-dependent defects with the same thermal weight, which gives $45.7\,\mathrm{k\Omega}$ rather than $45.2\,\mathrm{k\Omega}$, so interference lowers the resistance here by about $0.5\%$. In this model each defect alone gives $26.2$ and $32.7\,\mathrm{k\Omega}$ at $300\,\mathrm K$, slightly above your values; refitting the strengths to your values at $300\,\mathrm K$ lowers the incoherent result to $44.9$ and the coherent one to $44.7\,\mathrm{k\Omega}$. The numbers that follow use the unrefitted strengths. Increasing the separation by up to half a Fermi wavelength, $1.37\,\mathrm{nm}$, keeps the total between $45.5$ and $46.0\,\mathrm{k\Omega}$; decreasing it by the same amount gives $45.0$ to $46.6\,\mathrm{k\Omega}$. Making one or both defects attractive changes the reflection phases and widens the first range to $45.2$--$46.0\,\mathrm{k\Omega}$.

The same model gives $45.9\,\mathrm{k\Omega}$ at $358\,\mathrm K$ with small voltage. At $300\,\mathrm K$ and $0.10\,\mathrm V$ it gives $46.0\,\mathrm{k\Omega}$ and $2.2\,\mathrm{\mu A}$, with the electrode chemical potentials placed symmetrically about $E_F$ and $T(E)$ left unchanged by the voltage. That assumption is rough, since $eV$ is half of $E_F$: letting the subband bottom step down along the channel with the voltage drops raises the result to $46.6$--$47.1\,\mathrm{k\Omega}$, depending on where the steps are placed.

These parameters are round choices for an oxygen-vacancy filament in hafnium oxide, where films several nanometres thick and read voltages near $0.1\,\mathrm V$ are realistic. The mass and Fermi energy are assumptions, and the small ripple depends strongly on them: at the same $E_F$, a mass of $0.3$ or $0.1$ electron masses gives $x=4.1$ or $2.4$ and leaves a first harmonic of $15\%$ or $49\%$ at small voltage, and about $5\%$ or $35\%$ at $0.10\,\mathrm V$. A clean single channel $8\,\mathrm{nm}$ long is also optimistic for a disordered filament. Elastic, coherent passage is not assured either, because the oxide is polar. A golden-rule estimate for a channel $1\,\mathrm{nm}$ wide at $300\,\mathrm K$, with assumed permittivities $4.5$ (optical) and $20$ (static) and one phonon mode of $30$ to $80\,\mathrm{meV}$, gives forward scattering times of $3$ to $14\,\mathrm{fs}$ and reversal times of $30$ to $80\,\mathrm{fs}$ without screening, and about $250$ to $500\,\mathrm{fs}$ and $100$ to $280\,\mathrm{fs}$ with static screening by the channel electrons. The transit time is $30\,\mathrm{fs}$, so the coherent numbers above hold only near the screened end of this range. For a square hard-wall channel $1\,\mathrm{nm}$ wide, the next subband lies $1.13\,\mathrm{eV}$ above the first, so its thermal population is negligible. This needs a narrow filament: at $2\,\mathrm{nm}$ width the gap is $0.28\,\mathrm{eV}$ and the bottom of that subband has $4\%$ occupation, and at $2.5\,\mathrm{nm}$ it lies below $E_F$. Hard walls overstate the gap: with walls $1$ to $3\,\mathrm{eV}$ high it is about $0.5$ to $0.7\,\mathrm{eV}$ at $1\,\mathrm{nm}$, still large enough, but only about $0.19$ to $0.23\,\mathrm{eV}$ at $2\,\mathrm{nm}$, where the second subband is then partly open. Charging is not clearly negligible. With $\epsilon_r=20$, a segment $8\,\mathrm{nm}$ long and $1\,\mathrm{nm}$ wide has, for a square cross-section, $e^2/C$ of about $40\,\mathrm{meV}$ in isolation and $20$ to $31\,\mathrm{meV}$ with planar electrodes $0.25$ to $2\,\mathrm{nm}$ from its ends, comparable with $k_B\Theta=26\,\mathrm{meV}$, so the neglect of interactions remains an assumption. Backscattering between the defects can matter more than the thermal and voltage corrections above, depending on how often it occurs. With $\lambda=v\tau$, an assumed reversal time $\tau=100\,\mathrm{fs}$ adds a ratio of $0.30$, and $20\,\mathrm{fs}$ adds $1.51$. If $0.50$ and $0.40$ are the transmissions of the defects themselves, Eq.~(\ref{eq:distributed}) raises the incoherent resistance to $49.1$ and $64.6\,\mathrm{k\Omega}$. If the backscattering was already present in your single-defect measurements, the total is $\mathcal R_1+\mathcal R_2-\mathcal R_c(1+L/\lambda)$. This is $41.3\,\mathrm{k\Omega}$ for $100\,\mathrm{fs}$, below Eq.~(\ref{eq:main}), and $20\,\mathrm{fs}$ is excluded, because the filament without defects would already have $32\,\mathrm{k\Omega}$.

A metallic filament can behave differently. Keep the same separation, transmissions and temperature, but use a free-electron estimate with a rough silver Fermi energy of $5.5\,\mathrm{eV}$. With all of this energy in motion along the filament, the speed is $1.39\times10^6\,\mathrm{m/s}$, $x$ falls to $1.42$, and the damping factor is $0.73$. Within the free-electron model this is an upper estimate: a silver wire $1\,\mathrm{nm}$ wide would have six (round section) to eight (square section) open channels, and confinement to a single channel takes energy from the longitudinal motion. A square hard-wall wire with one open channel keeps at most $3.3\,\mathrm{eV}$, giving $0.60$, and a half-filled free-electron chain with spacing $0.27\,\mathrm{nm}$ gives $0.31$. At small voltage, thermal averaging leaves $30$ to $70\%$ of the first harmonic in these cases. A read voltage of $0.10\,\mathrm V$, with $T(E)$ left unchanged, widens the energy window and lowers the three factors to $0.64$, $0.48$ and $0.17$. Unless another process destroys phase memory, one such measurement must be described by Eq.~(\ref{eq:coherent}), averaged over energy, rather than by a series law for resistances.

For your stated case, with phase lost and direction kept, use $45.2\,\mathrm{k\Omega}$ for energy-independent transmissions, or about $45\,\mathrm{k\Omega}$ if they vary only weakly over $k_B\Theta$, as for the point defects above at $E_F=0.20\,\mathrm{eV}$. Stronger energy dependence moves the result when phase is lost without energy exchange: point defects refitted to your values give $43.9\,\mathrm{k\Omega}$ at $E_F=0.10\,\mathrm{eV}$ and $41.4\,\mathrm{k\Omega}$ at $0.05\,\mathrm{eV}$. If instead the electrons moving in each direction return to a thermal distribution between the defects, the pair law applies at small voltage to the thermally averaged transmissions, and the barrier and resonance models that follow all give $45.2\,\mathrm{k\Omega}$. With defects fitted to your two values at $300\,\mathrm K$ and phase lost without energy exchange, rectangular barriers $1$ and $2\,\mathrm{nm}$ wide give $43.4$ and $37.0\,\mathrm{k\Omega}$, and Lorentzian transmission peaks of unit height and half-width $50\,\mathrm{meV}$ give $39.8\,\mathrm{k\Omega}$ on the same side of $E_F$ and $68.4\,\mathrm{k\Omega}$ on opposite sides. What your sum counts twice is everything present in both separate measurements, so, for phase lost and transmissions nearly constant over $k_B\Theta$, subtract the resistance of the filament without defects. Under the same conditions the sum $58.1\,\mathrm{k\Omega}$ applies when the region between the defects adds a ratio of exactly $1$ and was absent from the separate measurements. A complete intermediate electrode does this, and so does distributed backscattering with $L/\lambda=1$.
